Gate current from the quantised subbands of a triangular well

1. Premises and conventions

An n-type surface channel in InGaAs lies under an Al₂O₃ film of thickness t, and a metal gate lies on the film. The coordinate z is normal to the surface. The semiconductor fills z > 0, the oxide fills −t < z < 0, and the gate fills z < −t. Energies are measured from the conduction-band edge of the semiconductor at z = 0⁺. The elementary charge q is positive, and F_s and F_ox denote the magnitudes of the fields in the semiconductor and the oxide. Both fields push electrons towards the gate.

The derivation uses these premises.

(a) The bands are parabolic. The electron mass in the channel is m_z along z and m_d in the plane; in the oxide it is m_ox and in the gate m_g. There are g equivalent valleys, each with two spin states.

(b) The field F_s is uniform over the region that the electrons occupy, so the potential energy there is V(z) = qF_s z. The field of the channel electrons themselves is left out of V.

(c) The levels are computed with a hard wall, ψ(0) = 0. The finite oxide barrier enters afterwards, through its transmission probability.

(d) In the oxide the potential energy is Φ + qF_ox z, where Φ is the conduction-band offset. The barrier is opaque: its transmission probability is much smaller than 1.

(e) The transmission probability is evaluated at zero in-plane wave vector and used for every in-plane wave vector. Scattering inside the oxide is left out.

(f) The source and drain contacts hold the subbands in equilibrium at temperature T with a common Fermi level E_F. The gate states that receive the electrons are empty, so there is no return flow.

2. The subband energies

An electron of energy E_n for motion along z has the local wave number

k(z) = √(2m_z(E_n − qF_s z))/ħ,

which vanishes at the turning point z_n = E_n/(qF_s). The semiclassical connection formula at this point selects the wave that decays for z > z_n. On the allowed side that wave is

ψ(z) ∝ k(z)^(−1/2) cos(∫_z^{z_n} k dz′ − π/4).

The hard wall requires the cosine to vanish at z = 0. Its argument there must be (n + 1/2)π, and therefore

∫_0^{z_n} k dz = (n + 3/4)π, n = 0, 1, 2, …

With the substitution z = z_n x, the integral becomes

(z_n √(2m_z E_n)/ħ) ∫_0^1 √(1 − x) dx = 2√(2m_z) E_n^(3/2)/(3ħqF_s).

Setting this equal to (n + 3/4)π and solving for the energy gives

E_n = (ħ²/(2m_z))^(1/3) [(3πqF_s/2)(n + 3/4)]^(2/3).

The Schrödinger equation of this well can also be solved with the Airy function Ai, which replaces the factor [(3π/2)(n + 3/4)]^(2/3) by the position of the corresponding zero of Ai(−x). For n = 0 the semiclassical factor is 2.320 and the first zero lies at x = 2.338. The two differ by less than one percent.

3. The impact frequency

A classical electron of energy E_n strikes the wall with momentum p_n = √(2m_z E_n) and leaves it with the opposite momentum. The constant force qF_s reverses the momentum again during the flight, which takes the time 2p_n/(qF_s). The number of impacts per unit time is therefore

f_n = qF_s/(2√(2m_z E_n)).

The quantum state gives the same number as its incident probability flux. To show this, multiply the Schrödinger equation

−(ħ²/(2m_z))ψ″ + (V − E_n)ψ = 0

by ψ′ and integrate from 0 to ∞, for real ψ. The first term gives +ħ²ψ′(0)²/(4m_z), because ψ′ vanishes at infinity. In the second term ψψ′ = (ψ²)′/2. Integration by parts leaves −(1/2)∫V′ψ² dz, because ψ vanishes at both ends. With V′ = qF_s and ∫ψ² dz = 1 the result is

ψ′(0)² = 2m_z qF_s/ħ².

Next to the wall the semiclassical state is a standing wave 2A sin(k_n z), with k_n = p_n/ħ. It consists of an incident and a reflected wave, each of amplitude A. Its slope at the wall is 2Ak_n, so

A² = ψ′(0)²/(4k_n²) = m_z qF_s/(2p_n²).

The incident flux is A² times the speed v_n = p_n/m_z, which equals qF_s/(2p_n) = f_n.

If a fraction D_n of the incident flux is transmitted, the probability of finding the electron in the well falls at the rate

1/τ_n = f_n D_n.

4. The transmission probability

At the energy E_n the decay constant in the oxide is

κ_n(z) = √(2m_ox(Φ + qF_ox z − E_n))/ħ.

Define three further speeds:

u_n = ħκ_n(0)/m_ox, w_n = ħκ_n(−t)/m_ox, and s_n, the speed of the electron in the gate.

The first two are measures of the decay constant at the two faces of the oxide. At each face ψ and (1/m)dψ/dz are continuous.

Channel face. Let the incident wave have unit amplitude and the reflected wave amplitude r. Because the barrier is opaque, the wave returning from the gate face can be dropped here, and the oxide wave decays towards the gate. Its amplitude at z = 0 is a. The slope of the slowly varying factor κ_n^(−1/2) is dropped at leading semiclassical order. Continuity then reads

1 + r = a, −iv_n(1 − r) = u_n a.

Eliminating r gives a = −2iv_n/(u_n − iv_n), and hence

|a|² = 4v_n²/(v_n² + u_n²).

Oxide interior. The semiclassical wave carries the factor κ_n^(−1/2) and an exponential. On arrival at the gate face its amplitude b therefore satisfies

|b|² = |a|² (u_n/w_n) exp(−2S_n), S_n = ∫_{−t}^0 κ_n dz.

Gate face. The arriving wave b and a reflected oxide wave b′ join a wave of amplitude c that runs into the gate:

b + b′ = c, w_n(b − b′) = −is_n c.

Eliminating b′ gives 2w_n b = (w_n − is_n)c, and hence

|c|² = |b|² 4w_n²/(w_n² + s_n²).

The transmission probability is the ratio of transmitted to incident flux, (s_n/v_n)|c|². Collecting the factors,

D_n = [4v_n u_n/(v_n² + u_n²)] [4s_n w_n/(s_n² + w_n²)] exp(−2S_n).

For the linear barrier the exponent follows by elementary integration. With φ_n = Φ − E_n and φ_n > qF_ox t,

S_n = (2√(2m_ox)/(3ħqF_ox)) [φ_n^(3/2) − (φ_n − qF_ox t)^(3/2)].

The escape rate simplifies because f_n = qF_s/(2m_z v_n):

1/τ_n = (2qF_s/m_z) [u_n/(v_n² + u_n²)] [4s_n w_n/(s_n² + w_n²)] exp(−2S_n).

The factor v_n in the transmission has cancelled the factor 1/v_n in the impact frequency.

5. The subband populations

An electron in subband n has total energy E = E_n + ħ²K²/(2m_d), where K is the in-plane wave number. Per unit area there are 2g · 2πK dK/(2π)² = gK dK/π states in the interval dK. Since K dK = m_d dE/ħ², the density of states is constant above E_n and equals g m_d/(πħ²). Filling the states according to Fermi–Dirac statistics gives

N_n = (g m_d/(πħ²)) ∫_{E_n}^∞ dE/[1 + exp((E − E_F)/(k_B T))].

The antiderivative of the integrand is −k_B T ln[1 + exp((E_F − E)/(k_B T))], which vanishes at the upper limit. Therefore

N_n = (g m_d k_B T/(πħ²)) ln[1 + exp((E_F − E_n)/(k_B T))].

6. The current density

By premise (e) every electron of subband n escapes at the same rate 1/τ_n. By premise (f) the contacts replace each lost electron, and none returns from the gate. The magnitude of the gate current density is therefore

J = q Σ_n N_n/τ_n = q Σ_n N_n f_n D_n,

or, with populations and impact frequencies written out,

J = q Σ_n (g m_d k_B T/(πħ²)) ln[1 + exp((E_F − E_n)/(k_B T))] · [qF_s/(2√(2m_z E_n))] · D_n.

Electrons move towards the gate, so the conventional current flows from the gate into the channel.

7. Illustration: an InGaAs channel under Al₂O₃

Take T = 300 K, a film of thickness t = 3 nm, a surface field F_s = 10⁷ V/m and a total electron density of 10¹¹ cm⁻². The channel is a model with one valley, an assumed isotropic mass m_z = m_d = 0.04 m_e and an assumed relative permittivity of 14, where m_e is the free-electron mass. The film is modelled as corundum with its c axis normal to the surface. Its static dielectric constant along c is 11.614 (compiled value, Stokey 2021, temperature not stated), used here at the stated temperature. The assumed band offset is Φ = 2.5 eV and the assumed oxide mass is m_ox = 0.25 m_e. The gate is assigned the mass m_g = m_e and a band bottom assumed to lie 5 eV below the energy zero, so that s_n = √(2(E_n + 5 eV)/m_e).

Without sheet charge at the interface, the normal component of the electric displacement is continuous. The oxide field is then F_ox = (14/11.614)F_s = 1.21 × 10⁷ V/m.

By Gauss's law the surface field corresponds to a total sheet density of 7.74 × 10¹¹ elementary charges per cm². The channel electrons make up less than a fifth of it. The rest is assigned to fixed charge lying deeper than the turning point of the highest subband counted, z₃ = 31.0 nm.

The four lowest subbands are counted. Their energies follow from section 2. The Fermi level follows from the condition that N₀ + N₁ + N₂ + N₃ equal the given density, which places E_F at 69.7 meV. Sections 3 to 6 then give:

n = 0: E₀ = 106 meV; N₀ = 9.49 × 10¹⁰ cm⁻²; f₀ = 2.28 × 10¹³ s⁻¹; D₀ = 1.62 × 10⁻¹⁰; qN₀/τ₀ = 5.60 × 10⁻⁵ A/cm².

n = 1: E₁ = 186 meV; N₁ = 4.70 × 10⁹ cm⁻²; f₁ = 1.72 × 10¹³ s⁻¹; D₁ = 2.80 × 10⁻¹⁰; qN₁/τ₁ = 3.62 × 10⁻⁶ A/cm².

n = 2: E₂ = 252 meV; N₂ = 3.74 × 10⁸ cm⁻²; f₂ = 1.48 × 10¹³ s⁻¹; D₂ = 4.10 × 10⁻¹⁰; qN₂/τ₂ = 3.63 × 10⁻⁷ A/cm².

n = 3: E₃ = 310 meV; N₃ = 3.99 × 10⁷ cm⁻²; f₃ = 1.33 × 10¹³ s⁻¹; D₃ = 5.64 × 10⁻¹⁰; qN₃/τ₃ = 4.80 × 10⁻⁸ A/cm².

The higher subbands have larger transmission probabilities but smaller populations. In this model the populations decide the order of the contributions: each subband contributes less than the one below it, and the fourth supplies less than one percent of the sum.

The effect of the hard wall on the lowest level can be found from the matching conditions of section 4. With a penetrable wall the standing wave near z = 0 is sin(kz + θ), and continuity of (1/m)dψ/dz divided by ψ gives tan θ = v/u, where v and u are taken at the energy of the level. The quantisation condition becomes ∫_0^{z_n} k dz = (n + 3/4)π − θ. Its solution for n = 0 is 91.9 meV, compared with 106 meV for the hard wall. The current below belongs to the hard-wall levels of premise (c).

An electron in the lowest subband has the escape time τ₀ = 0.271 ms. Summing the four contributions gives the gate current density of the model:

J = 6.01 × 10⁻⁵ A/cm².